# Hot-Carrier Occupancy and Wolff's Ionisation Law in High Fields: a numerical check

```python
"""High-field occupancy and Wolff's ionisation law.

Result under test: for isotropic scattering with constant mean free path L and
small mean energy loss Er per collision, the occupancy per state is
    f0(E) ~ exp(-E/W),  W = (q F L)^2 / (3 Er),
and the ionisation coefficient with threshold Ei >> W is
    alpha = (q F Ei / W^2) P exp(-Ei/W),  P = 1 - 1/(s W),
    s W = 1/2 + sqrt(1/4 + W L/(Er Lion)).
F: field, Lion: ionisation mean free path above Ei, s: decay rate above Ei.
Internal units: eV and nm; force q F in eV/nm (1 MV/cm = 0.1 eV/nm).
In the simulation E(1 + bend*E) = p^2, dp/dt = force and dx/dt = dE/dp, so
the mass is absorbed in the units of momentum and time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

BOLTZMANN = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
HBAR2_M = const.hbar**2 / (const.m_e * const.e) * 1e18       # eV nm^2

# Rough parameters for hot electrons in MgO
phonon, path, threshold, ion_path = 0.06, 0.6, 8.0, 20.0
temperature, force = 300.0, 0.7
gap, mass, polar_phonon, eps_inf, eps_static = 7.8, 0.4, 0.09, 3.0, 9.8

occupation = 1 / np.expm1(phonon / (BOLTZMANN * temperature))
emit_share = (occupation + 1) / (2 * occupation + 1)
loss = phonon / (2 * occupation + 1)


def energy_width(pull):
    return (pull * path)**2 / (3 * loss)


def tail_rate(pull):
    """Decay rate of the high-energy tail with all angular orders kept."""
    def balance(rate):
        a = rate * pull * path
        gain = (emit_share * np.exp(-rate * phonon)
                + (1 - emit_share) * np.exp(rate * phonon))
        return np.log(np.arctanh(a) / a) + np.log(gain)
    width = energy_width(pull)
    return brentq(balance, 0.5 / width, 1.3 / width, xtol=1e-13)


def simulate(pull, ionising_path, bend, steps, burn, seed, walkers=10000):
    """Particle simulation with null collisions.

    Returns tail decay rate, mean cosine, ionisations per length and count.
    """
    rng = np.random.default_rng(seed)
    width = energy_width(pull)
    cap = 12 * width
    speed_cap = 2 * np.sqrt(cap * (1 + bend * cap)) / (1 + 2 * bend * cap)
    total = speed_cap * (1 / path + 1 / ionising_path)
    energy = np.full(walkers, width)
    p = np.sqrt(energy * (1 + bend * energy))
    cosine = 2 * rng.random(walkers) - 1
    pz, pt2 = p * cosine, p**2 * (1 - cosine**2)
    bins = 200
    hist = np.zeros(bins)
    cos_sum, cos_count, distance, events = 0.0, 0, 0.0, 0
    for step in range(steps):
        pz = pz + pull * rng.exponential(1 / total, walkers)
        p2 = pz**2 + pt2
        moved = 2 * p2 / (1 + np.sqrt(1 + 4 * bend * p2))
        p = np.sqrt(p2)
        speed = 2 * p / (1 + 2 * bend * moved)
        draw = total * rng.random(walkers)
        scatter = draw < speed / path
        ionise = ((~scatter) & (moved > threshold)
                  & (draw < speed * (1 / path + 1 / ionising_path)))
        if step >= burn:
            distance += np.sum(moved - energy) / pull
            events += np.count_nonzero(ionise)
            index = np.minimum((moved * 10 / width).astype(int), bins - 1)
            hist += np.bincount(index, minlength=bins)
            window = (index >= 15) & (index < 45)
            cos_sum += np.sum(pz[window] / p[window])
            cos_count += np.count_nonzero(window)
        change = np.where(rng.random(walkers) < emit_share, -phonon, phonon)
        after = moved + change
        after = np.where(after < 0, moved, after)   # forbidden emission: elastic
        energy = np.where(scatter, after, moved)
        energy[ionise] = 0.0
        hit = scatter | ionise
        p_new2 = energy * (1 + bend * energy)
        cosine = 2 * rng.random(walkers) - 1
        pz = np.where(hit, np.sqrt(p_new2) * cosine, pz)
        pt2 = np.where(hit, p_new2 * (1 - cosine**2), pt2)
    edges = np.arange(bins + 1) * width / 10
    states = np.diff((edges * (1 + bend * edges))**1.5)
    use = slice(15, 45)
    centres = (edges[1:] + edges[:-1])[use] / 2
    slope = np.polyfit(centres, np.log(hist[use] / states[use]), 1,
                       w=np.sqrt(hist[use]))[0]
    return -slope, cos_sum / cos_count, events / distance, events


def alpha_numeric(width, pull, start, cells_below=3000):
    """Ionisation per length from the energy-flux equation on a grid."""
    h = start / cells_below
    n = cells_below + int(20 * width / h)
    centres = (np.arange(n) + 0.5) * h
    edges = np.arange(1, n) * h
    diffusion = loss * width / path
    up = diffusion * edges / width / np.expm1(h / width)
    down = up * np.exp(h / width)
    diagonal = h * centres * (centres > start) / ion_path
    diagonal[:-1] += up
    diagonal[1:] += down
    bands = np.zeros((3, n))
    bands[0, 1:], bands[1], bands[2, :-1] = -down, diagonal, -up
    source = np.zeros(n)
    source[0] = 1.0                 # one carrier per unit time returns at E = 0
    occupancy = solve_banded((1, 1), bands, source)
    return 1 / (diffusion / pull * h * occupancy.sum())


def prefactor(width, pull, start):
    decay = 0.5 + np.sqrt(0.25 + width * path / (loss * ion_path))
    return pull * start / width**2 * (1 - 1 / decay)


def alpha_formula(width, pull, start):
    return prefactor(width, pull, start) * np.exp(-start / width)


width = energy_width(force)
ratio = loss / (force * path)
kappa = tail_rate(force)

# Correction to the leading exponent, emission only, at small loss
small = 0.02
root = brentq(lambda a: np.log(np.arctanh(a) / a) - a * small,
              small, 5 * small, xtol=1e-15)
assert abs(root / (3 * small) - (1 - 3.9 * small**2)) < 2e-5

# Full kinetic model; 5-6 percent covers finite-energy corrections, noise and,
# in the first run, the steeper tail caused by the flux towards ionisation
mc_rate, mc_cos, mc_alpha, mc_events = simulate(
    force, ion_path, 0.0, 4000, 600, 1)
assert abs(mc_rate / kappa - 1) < 0.05
assert abs(mc_cos / ratio - 1) < 0.06
strong = 2 * force
strong_rate = simulate(strong, np.inf, 0.0, 3500, 1500, 2)[0]
assert abs(strong_rate * energy_width(strong) - 1) < 0.05
bend = 0.3
bent_rate = simulate(force, np.inf, bend, 2000, 600, 3)[0]
assert abs(bent_rate / kappa - 1) < 0.05

# Matched formula against the flux equation; its error is of order W/Ei
numeric = alpha_numeric(width, force, threshold)
grid_shift = alpha_numeric(width, force, threshold, 6000) / numeric - 1
assert abs(grid_shift) < 0.01
for factor in (1.0, 1.5, 2.0):
    start = factor * threshold
    error = alpha_formula(width, force, start) / alpha_numeric(
        width, force, start) - 1
    assert abs(error) < 1.5 * width / start

# Wolff's constant from numerical alpha at two fields
wolff_field = np.sqrt(3 * loss * threshold) / path
low, high = 0.5, 0.8
span = 1 / low**2 - 1 / high**2
a_low = alpha_numeric(energy_width(low), low, threshold)
a_high = alpha_numeric(energy_width(high), high, threshold)
raw_constant = np.log(a_high / a_low) / span
clean_constant = np.log(a_high / prefactor(energy_width(high), high, threshold)
                        / (a_low / prefactor(energy_width(low), low, threshold))
                        ) / span
assert abs(clean_constant / wolff_field**2 - 1) < 0.05

# Simulation of ionisation against flux equation with the corrected tail;
# 25 percent allows for finite-energy corrections to the tail below threshold,
# angular terms above it and counting noise
corrected = alpha_numeric(1 / kappa, force, threshold)
assert abs(mc_alpha / corrected - 1) < 0.25

# Polar phonon drag: angular golden-rule integral against its logarithm
k_in, k_out = 1.0, np.sqrt(1 - polar_phonon / 2.0)
angular = quad(lambda c: k_in * k_out
               / (k_in**2 + k_out**2 - 2 * k_in * k_out * c), -1, 1,
               points=[0.99])[0]
assert abs(angular - np.log((k_in + k_out) / (k_in - k_out))) < 1e-6


def polar_drag(energy):
    ratio_k = np.sqrt(1 - polar_phonon / energy)
    log_term = np.log((1 + ratio_k) / (1 - ratio_k))
    speed2 = 2 * energy * HBAR2_M / mass
    return (COULOMB * (1 / eps_inf - 1 / eps_static)
            * polar_phonon**2 / speed2 * log_term)


drag_integral = quad(polar_drag, polar_phonon, threshold, limit=200)[0]
polar_shift = 3 * drag_integral / (force**2 * path)

# Warmer lattice at fixed coupling: path and loss both scale as 1/(2N+1)
warm = 400.0
scale = (np.tanh(phonon / (2 * BOLTZMANN * warm))
         / np.tanh(phonon / (2 * BOLTZMANN * temperature)))
warm_exponent = 3 * loss * scale * threshold / (force * path * scale)**2

# Two-band tunnelling exponent and semiclassical validity
tunnel = 2 / force * quad(lambda e: np.sqrt(
    2 * mass / HBAR2_M * e * (1 - e / gap)), 0, gap)[0]
k_path = np.sqrt(2 * mass * threshold / HBAR2_M) * path
broadening = 2 * threshold / k_path

print(f"phonon energy w = {phonon:.3f} eV")
print(f"mean free path = {path:.2f} nm")
print(f"ionisation threshold Ei = {threshold:.1f} eV")
print(f"ionisation mean free path = {ion_path:.1f} nm")
print(f"lattice temperature = {temperature:.0f} K")
print(f"main field F = {10 * force:.1f} MV/cm")
print(f"phonon occupation N = {occupation:.4f}")
print(f"mean loss Er = {loss:.4f} eV")
print(f"field energy per path qF*lambda = {force * path:.3f} eV")
print(f"ratio Er/(qF*lambda) = {ratio:.4f}")
print(f"width W = {width:.3f} eV")
print(f"exponent Ei/W = {threshold / width:.3f}")
print(f"Wolff field F0 = {10 * wolff_field:.2f} MV/cm")
print(f"Wolff field F0 = {wolff_field / 10:.4f} V/angstrom")
decay = 0.5 + np.sqrt(0.25 + width * path / (loss * ion_path))
print(f"s*W = {decay:.3f}")
print(f"ionising fraction P = {1 - 1 / decay:.3f}")
alpha_main = alpha_formula(width, force, threshold)
print(f"alpha, formula = {alpha_main * 1e7:.3e} 1/cm")
print(f"alpha, formula = {alpha_main / 10:.3e} 1/angstrom")
print(f"length per ionisation 1/alpha = {1 / alpha_main:.0f} nm")
print("Table: F (MV/cm), W (eV), Ei/W, alpha formula, alpha grid (1/cm)")
for pull in (0.5, 0.6, 0.7, 0.8):
    w_f = energy_width(pull)
    print(f"  {10 * pull:.0f}  {w_f:.3f}  {threshold / w_f:.2f}  "
          f"{alpha_formula(w_f, pull, threshold) * 1e7:.3e}  "
          f"{alpha_numeric(w_f, pull, threshold) * 1e7:.3e}")
print(f"grid halving, relative shift of alpha = {grid_shift:.1e}")
print(f"F0^2 = {100 * wolff_field**2:.1f} (MV/cm)^2")
print(f"slope of ln alpha, 5-8 MV/cm = {100 * raw_constant:.1f} (MV/cm)^2")
print(f"same, prefactor removed = {100 * clean_constant:.1f} (MV/cm)^2")
print(f"leading tail rate 1/W = {1 / width:.4f} 1/eV")
print(f"all-angle tail rate kappa = {kappa:.4f} 1/eV")
print(f"simulated tail rate = {mc_rate:.4f} 1/eV")
print(f"simulated rate, bent band = {bent_rate:.4f} 1/eV")
print(f"band bending parameter = {bend:.1f} 1/eV")
print(f"rate*W simulated at {10 * strong:.0f} MV/cm = "
      f"{strong_rate * energy_width(strong):.4f}")
print(f"simulated mean cosine = {mc_cos:.4f}")
print(f"alpha, simulation = {mc_alpha * 1e7:.3e} 1/cm")
print(f"simulated ionisations = {mc_events}")
print(f"alpha, grid with kappa = {corrected * 1e7:.3e} 1/cm")
print(f"exponent with kappa = {kappa * threshold:.3f}")
print(f"polar inputs: phonon {polar_phonon:.2f} eV, mass {mass:.1f} m_e")
print(f"dielectric constants = {eps_inf:.1f} and {eps_static:.1f}")
print(f"exponent added by polar drag = {polar_shift:.2f}")
print(f"exponent at {warm:.0f} K = {warm_exponent:.2f}")
print(f"band gap = {gap:.1f} eV")
print(f"tunnelling exponent = {tunnel:.1f}")
print(f"k*lambda at Ei = {k_path:.2f}")
print(f"collision broadening at Ei = {broadening:.2f} eV")
print("all assertions hold")
```

Printed output:

```
phonon energy w = 0.060 eV
mean free path = 0.60 nm
ionisation threshold Ei = 8.0 eV
ionisation mean free path = 20.0 nm
lattice temperature = 300 K
main field F = 7.0 MV/cm
phonon occupation N = 0.1089
mean loss Er = 0.0493 eV
field energy per path qF*lambda = 0.420 eV
ratio Er/(qF*lambda) = 0.1173
width W = 1.193 eV
exponent Ei/W = 6.704
Wolff field F0 = 18.12 MV/cm
Wolff field F0 = 0.1812 V/angstrom
s*W = 1.488
ionising fraction P = 0.328
alpha, formula = 1.582e+04 1/cm
alpha, formula = 1.582e-04 1/angstrom
length per ionisation 1/alpha = 632 nm
Table: F (MV/cm), W (eV), Ei/W, alpha formula, alpha grid (1/cm)
  5  0.609  13.14  4.744e+01  4.816e+01
  6  0.877  9.12  1.893e+03  1.894e+03
  7  1.193  6.70  1.582e+04  1.544e+04
  8  1.559  5.13  5.800e+04  5.517e+04
grid halving, relative shift of alpha = -1.3e-06
F0^2 = 328.5 (MV/cm)^2
slope of ln alpha, 5-8 MV/cm = 289.0 (MV/cm)^2
same, prefactor removed = 325.8 (MV/cm)^2
leading tail rate 1/W = 0.8379 1/eV
all-angle tail rate kappa = 0.7895 1/eV
simulated tail rate = 0.8257 1/eV
simulated rate, bent band = 0.8221 1/eV
band bending parameter = 0.3 1/eV
rate*W simulated at 14 MV/cm = 1.0025
simulated mean cosine = 0.1174
alpha, simulation = 1.850e+04 1/cm
simulated ionisations = 1409
alpha, grid with kappa = 2.069e+04 1/cm
exponent with kappa = 6.316
polar inputs: phonon 0.09 eV, mass 0.4 m_e
dielectric constants = 3.0 and 9.8
exponent added by polar drag = 1.13
exponent at 400 K = 7.85
band gap = 7.8 eV
tunnelling exponent = 79.2
k*lambda at Ei = 5.50
collision broadening at Ei = 2.91 eV
all assertions hold
```
